# Scharfetter-Gummel fluxes for drifting ions: Boltzmann profiles at large cell Peclet number: a program that tests the result

```python
# RESULT UNDER TEST
# Ionic drift-diffusion: dc/dt = -dJ/dx, J = -D (c' + u' c), u = z q phi / kT.
# Scharfetter-Gummel (SG) flux over a gap h with potential step delta:
#   J = (D/h) [B(delta) c_left - B(-delta) c_right],  B(x) = x/(exp(x)-1).
# Its zero-flux state is c ~ exp(-u) at the nodes for every cell Peclet number
# P = |delta|. The central flux has the zero-flux ratio
#   c_right/c_left = (1-delta/2)/(1+delta/2), which is negative for P > 2.
# Lengths are in nm, times in s and densities in cm^-3 unless a name says otherwise.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import expm

mp.mp.dps = 50


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(x == 0, 1.0, x)
    return np.where(x == 0, 1.0, safe / np.expm1(safe))


def coefficients(delta, scheme):
    """Forward and backward weights of the flux, in units of D/h."""
    delta = np.asarray(delta, dtype=float)
    if scheme == "SG":
        return bernoulli(delta), bernoulli(-delta)
    return 1 - delta / 2, 1 + delta / 2


def generator(forward, backward, volume):
    """Matrix of dc/dt = G c for a closed film; weights include D/gap."""
    n = len(volume)
    matrix = np.zeros((n, n))
    for k in range(n - 1):
        matrix[k, k] -= forward[k]
        matrix[k, k + 1] += backward[k]
        matrix[k + 1, k] += forward[k]
        matrix[k + 1, k + 1] -= backward[k]
    return matrix / np.asarray(volume)[:, None]


def uniform_generator(peclet, n, scheme, h=1.0, diffusivity=1.0):
    """Equal cells, ions drifting to the right (delta = -P)."""
    fwd, back = coefficients(np.full(n - 1, -peclet), scheme)
    return generator(fwd * diffusivity / h, back * diffusivity / h, np.full(n, h))


def steady_system(matrix, volume, mean_density):
    """Balance equations, the last one replaced by the number of ions."""
    system = matrix / np.abs(matrix).max()
    system[-1] = np.asarray(volume) / np.sum(volume)
    rhs = np.zeros(len(volume))
    rhs[-1] = mean_density
    return system, rhs


def steady_state(matrix, volume, mean_density):
    """Solved with 50 digits, so that nearly empty cells keep their accuracy."""
    system, rhs = steady_system(matrix, volume, mean_density)
    solution = mp.lu_solve(mp.matrix(system.tolist()), mp.matrix(rhs.tolist()))
    return np.array([float(value) for value in solution])


def sweep_steady_state(matrix, mean_density):
    """Equal cells, double precision, elimination without row exchanges."""
    n = len(matrix)
    pivot, ratios = matrix[0, 0], []
    for k in range(n - 1):
        ratios.append(-matrix[k, k + 1] / pivot)
        pivot = matrix[k + 1, k + 1] + matrix[k + 1, k] * ratios[-1]
    profile = np.ones(n)
    for k in range(n - 2, -1, -1):
        profile[k] = ratios[k] * profile[k + 1]
    return profile * mean_density / profile.mean()


def pulse_rates(right, left, time=2.0, n=81):
    """Speed and variance growth of a one-site pulse, by matrix exponential."""
    matrix = generator(np.full(n - 1, right), np.full(n - 1, left), np.ones(n))
    start = np.zeros(n)
    start[n // 2] = 1
    pulse = expm(matrix * time) @ start
    site = np.arange(n) - n // 2
    mean = site @ pulse
    return mean / time, ((site - mean) ** 2 @ pulse) / time


# ---------- example parameters (material values are rough) ----------
charge_number = 2
temperature = 300.0
film_nm = 40.0
cells = 10
field_MVcm = 0.1
mean_density = 1e16
D_cm2s = 1e-14
hop_nm = 0.28
barrier_eV = 0.7
attempt_Hz = 1e13
permittivity_rel = 50.0
mass_density_gcm3 = 4.2
molar_mass_g = 79.9
hot_temperature = 400.0

q, k_B = const.e, const.k
kT_eV = k_B * temperature / q
field_Vnm = field_MVcm * 0.1
D = D_cm2s * 1e14
h = film_nm / cells
decay_nm = kT_eV / (charge_number * field_Vnm)
P = h / decay_nm
speed = D / decay_nm
volume = np.full(cells, h)

# ---------- Bernoulli function against high precision ----------
for x in (-40.0, -3.0, -1e-9, 1e-12, 0.5, 50.0):
    reference = float(mp.mpf(x) / (mp.exp(mp.mpf(x)) - 1))
    assert abs(float(bernoulli(x)) / reference - 1) < 1e-13

# ---------- SG flux against integration of the cell equation ----------
for delta in (-P, -0.3, 0.7, 4.0):
    left, right = 1.3, 0.4
    fwd, back = coefficients(delta, "SG")
    flux = float(fwd * left - back * right)
    path = solve_ivp(lambda s, c: -flux - delta * c, (0, 1), [left],
                     rtol=1e-10, atol=1e-12)
    assert abs(path.y[0, -1] - right) < 1e-7

# ---------- nonlinear potential on an uneven grid ----------
rng = np.random.default_rng(3)
gaps = rng.uniform(0.3, 2.0, 14)
nodes = np.concatenate(([0.0], np.cumsum(gaps)))
potential = 3 * np.sin(0.9 * nodes) + 0.02 * nodes ** 2
steps = np.diff(potential)
assert np.abs(steps).max() > 2
boxes = np.concatenate(([gaps[0] / 2], (gaps[1:] + gaps[:-1]) / 2, [gaps[-1] / 2]))
fwd, back = coefficients(steps, "SG")
profile = steady_state(generator(fwd / gaps, back / gaps, boxes), boxes, 1.0)
boltzmann = np.exp(-potential)
boltzmann /= boxes @ boltzmann / boxes.sum()
assert np.allclose(profile, boltzmann, rtol=1e-9, atol=0)

# ---------- the threshold at P = 2, closed film ----------
for trial in (0.5, 1.9, 2.1, 6.0):
    central_trial = steady_state(uniform_generator(trial, 6, "central"), np.ones(6), 1.0)
    sign_changes = int(np.sum(central_trial[1:] * central_trial[:-1] < 0))
    assert sign_changes == (0 if trial < 2 else 5)
    predicted = (1 + trial / 2) / (1 - trial / 2)
    assert np.allclose(central_trial[1:] / central_trial[:-1], predicted, rtol=1e-6)
    sg_trial = steady_state(uniform_generator(trial, 6, "SG"), np.ones(6), 1.0)
    assert np.all(sg_trial > 0)

# ---------- open ends: oscillation needs an excited exponential mode ----------
for scheme in ("SG", "central"):
    system = uniform_generator(3.0, 8, scheme)
    system[0], system[-1] = np.eye(8)[0], np.eye(8)[-1]
    equal_ends = np.linalg.solve(system, np.eye(8)[0] + np.eye(8)[-1])
    assert np.allclose(equal_ends, 1.0)
    slopes = np.diff(np.linalg.solve(system, np.eye(8)[0]))
    alternating = bool(np.all(slopes[1:] * slopes[:-1] < 0))
    assert alternating == (scheme == "central")

# ---------- example: steady profiles against quadrature ----------
G_sg = uniform_generator(P, cells, "SG", h, D)
G_central = uniform_generator(P, cells, "central", h, D)
c_sg = steady_state(G_sg, volume, mean_density)
c_central = steady_state(G_central, volume, mean_density)
weights = np.array([quad(lambda x: np.exp(x / decay_nm), i * h, (i + 1) * h,
                         epsabs=0, epsrel=1e-11)[0] for i in range(cells)])
c_exact = mean_density * cells * weights / weights.sum()
sg_error = np.max(np.abs(c_sg / c_exact - 1))
assert sg_error < 1e-8
assert np.all(c_central[1:] * c_central[:-1] < 0)
wall_density = mean_density * film_nm / decay_nm / (-np.expm1(-film_nm / decay_nm))

# ---------- double precision: with and without row exchanges ----------
c_exchange = np.linalg.solve(*steady_system(G_sg, volume, mean_density))
exchange_error = np.max(np.abs(c_exchange / c_exact - 1))
sweep_error = np.max(np.abs(sweep_steady_state(G_sg, mean_density) / c_exact - 1))
assert sweep_error < 1e-10

# ---------- central differences below the threshold: tail error ----------
fine_n = 40
P_40 = film_nm / fine_n / decay_nm
c_40 = steady_state(uniform_generator(P_40, fine_n, "central"), np.ones(fine_n), 1.0)
assert np.all(c_40 > 0)
log_error = np.log(c_40[0] / c_40[-1]) + (fine_n - 1) * P_40
assert abs(log_error / (-(fine_n - 1) * P_40 ** 3 / 12) - 1) < 0.15  # leading order

# ---------- spectra of both matrices ----------
modes = np.arange(1, cells)
for scheme, matrix in (("SG", G_sg), ("central", G_central)):
    a, b = (float(v) for v in coefficients(-P, scheme))
    predicted = (D / h ** 2) * (-(a + b) + 2 * np.sqrt(complex(a * b))
                               * np.cos(modes * np.pi / cells))
    predicted = np.append(predicted, 0)
    computed = np.linalg.eigvals(matrix)
    distance = np.abs(predicted[:, None] - computed[None, :])
    assert distance.min(axis=1).max() < 1e-6
    assert distance.min(axis=0).max() < 1e-6
    if scheme == "SG":
        sg_relaxation = -np.max(predicted[:-1].real)
    else:
        central_relaxation = -np.max(predicted[:-1].real)
        assert np.allclose(predicted[:-1].real, -2 * D / h ** 2)

# ---------- backward Euler: positivity, conservation, order ----------
identity = np.eye(cells)
for dt in (0.1, 10.0, 1000.0):
    inverse = np.linalg.inv(identity - dt * G_sg)
    assert inverse.min() > -1e-12
    assert np.allclose(inverse.sum(axis=0), 1, atol=1e-9)
uniform = np.ones(cells)
exact_time = expm(40 * G_sg) @ uniform
errors = []
for dt in (0.5, 0.25):
    step = np.linalg.inv(identity - dt * G_sg)
    result = np.linalg.matrix_power(step, round(40 / dt)) @ uniform
    errors.append(np.max(np.abs(result - exact_time)))
assert 1.8 < errors[0] / errors[1] < 2.2

dt = 0.1
step_sg = np.linalg.inv(identity - dt * G_sg)
step_central = np.linalg.inv(identity - dt * G_central)
assert step_central.min() < 0
state_sg, state_central = uniform.copy(), uniform.copy()
first_time, first_cell = None, None
for n in range(1, 3001):
    state_sg = step_sg @ state_sg
    state_central = step_central @ state_central
    assert state_sg.min() > 0
    if first_time is None and state_central.min() < 0:
        first_time, first_cell = n * dt, int(np.argmin(state_central)) + 1
assert first_time is not None
assert np.allclose(state_sg, c_sg / mean_density, atol=1e-6)
assert np.allclose(state_central, c_central / mean_density, atol=1e-6)

# ---------- transient accuracy against a fine grid ----------
snapshot = 20.0
fine_cells = 400
fine = {}
for scheme in ("SG", "central"):
    matrix = uniform_generator(P * cells / fine_cells, fine_cells, scheme,
                               film_nm / fine_cells, D)
    solution = expm(snapshot * matrix) @ np.ones(fine_cells)
    fine[scheme] = solution.reshape(cells, -1).mean(axis=1)
assert np.max(np.abs(fine["SG"] - fine["central"])) < 5e-3
coarse_sg = expm(snapshot * G_sg) @ uniform
coarse_central = expm(snapshot * G_central) @ uniform
transient_error_sg = np.max(np.abs(coarse_sg - fine["SG"]))
transient_error_central = np.max(np.abs(coarse_central - fine["SG"]))

# ---------- speed and spreading of a pulse ----------
a_sg, b_sg = (float(v) for v in coefficients(-P, "SG"))
a_ce, b_ce = (float(v) for v in coefficients(-P, "central"))
spread_factor = (P / 2) / np.tanh(P / 2)
velocity, spread = pulse_rates(a_sg, b_sg)
assert abs(velocity - P) < 1e-8 and abs(spread / 2 - spread_factor) < 1e-8
velocity, spread = pulse_rates(a_ce, b_ce)
assert abs(velocity - P) < 1e-8 and abs(spread / 2 - 1) < 1e-8

# ---------- neglected effect: nonlinear hopping ----------
hop_s = charge_number * field_Vnm * hop_nm / (2 * kT_eV)
for s in (hop_s, 1.2):
    velocity, _ = pulse_rates(np.exp(s), np.exp(-s))
    assert abs(velocity / (2 * s) - np.sinh(s) / s) < 1e-8
    chain = steady_state(generator(np.full(7, np.exp(s)), np.full(7, np.exp(-s)),
                                   np.ones(8)), np.ones(8), 1.0)
    assert np.allclose(chain[1:] / chain[:-1], np.exp(2 * s), rtol=1e-8)
hop_excess = np.sinh(hop_s) / hop_s - 1
D_hop_cm2s = hop_nm ** 2 * attempt_Hz * np.exp(-barrier_eV / kT_eV) * 1e-14

# ---------- neglected effect: space charge, fixed voltage, SI units ----------
x_m = np.linspace(0, film_nm * 1e-9, 8001)
length_m = x_m[-1]
epsilon = permittivity_rel * const.epsilon_0
applied = field_MVcm * 1e8
ion_charge = charge_number * q
local_field = np.full_like(x_m, applied)
for _ in range(60):
    exponent = cumulative_trapezoid(local_field, x_m, initial=0) * ion_charge \
        / (k_B * temperature)
    density = np.exp(exponent - exponent.max())
    density *= mean_density * 1e6 * length_m / cumulative_trapezoid(density, x_m)[-1]
    enclosed = cumulative_trapezoid(ion_charge * density, x_m, initial=0)
    average = cumulative_trapezoid(enclosed, x_m)[-1] / length_m
    new_field = applied + (enclosed - average) / epsilon
    change = np.max(np.abs(new_field - local_field)) / applied
    local_field = new_field
assert change < 1e-10
pressure = k_B * temperature * (density[-1] - density[0])
maxwell = epsilon * (local_field[-1] ** 2 - local_field[0] ** 2) / 2
assert abs(pressure / maxwell - 1) < 1e-4
sheet_charge = ion_charge * mean_density * 1e6 * length_m
space_field_MVcm = sheet_charge / epsilon / 1e8
wall_change = density[-1] / 1e6 / wall_density - 1

# ---------- other neglected effects ----------
oxygen_sites = 2 * mass_density_gcm3 / molar_mass_g * const.N_A
occupancy = wall_density / oxygen_sites
ions_per_um2 = mean_density * film_nm * 1e-7 * 1e-8
P_hot = P * temperature / hot_temperature
D_hot_factor = np.exp(barrier_eV * q / k_B * (1 / temperature - 1 / hot_temperature))

# ---------- output ----------
print(f"film, cell size: {film_nm:.0f} nm, {h:.1f} nm ({cells} cells)")
print(f"field: {field_MVcm:.2f} MV/cm; voltage: {field_Vnm*film_nm:.2f} V")
print(f"ion charge number: {charge_number}; temperature: {temperature:.0f} K")
print(f"kT: {kT_eV:.5f} eV; mean density: {mean_density:.1e} cm^-3")
print(f"D: {D_cm2s:.1e} cm^2/s = {D:.2f} nm^2/s")
print(f"Boltzmann decay length: {decay_nm:.4f} nm")
print(f"cell Peclet number P: {P:.4f}")
print(f"central stays positive for cells below: {2*decay_nm:.3f} nm")
print(f"drift speed: {speed:.4f} nm/s; transit: {film_nm/speed:.1f} s")
print(f"SG weights forward, backward: {a_sg:.4f}, {b_sg:.4f}")
print(f"central weights forward, backward: {a_ce:.4f}, {b_ce:.4f}")
print(f"neighbour ratio SG: {a_sg/b_sg:.3f}; central: {a_ce/b_ce:.3f}")
print("steady density, cm^-3: cell, Boltzmann average, SG, central")
for i in range(cells - 5, cells):
    print(f"  {i+1:2d} {c_exact[i]:.4e} {c_sg[i]:.4e} {c_central[i]:.4e}")
print(f"first/last cell density, Boltzmann: {c_exact[0]/c_exact[-1]:.2e}")
print(f"largest relative SG error, 50 digits: {sg_error:.0e}")
print(f"  double, no row exchanges: {sweep_error:.0e}")
print(f"  double, with row exchanges: {exchange_error:.0e}")
print(f"last-cell share SG: {100*c_sg[-1]/c_sg.sum():.2f} %")
print(f"last-cell share central: {100*c_central[-1]/c_central.sum():.2f} %")
print(f"point density at wall: {wall_density:.4e} cm^-3")
print(f"central, {fine_n} cells: P = {P_40:.4f}")
print(f"  first/last ratio over Boltzmann: {np.exp(log_error):.3f}")
print(f"slowest decay rate SG: {sg_relaxation:.4f} 1/s")
print(f"slowest decay rate central: {central_relaxation:.4f} 1/s")
print(f"time step: {dt:.1f} s")
print(f"central first negative: {first_time:.1f} s, cell {first_cell}")
print(f"SG spreading D_eff/D: {spread_factor:.4f}")
print(f"transient at {snapshot:.0f} s, density/mean: cell, fine, SG, central")
for i in (0, 1, 4, 8, 9):
    print(f"  {i+1:2d} {fine['SG'][i]:.4f} {coarse_sg[i]:.4f} {coarse_central[i]:.4f}")
print(f"largest transient error/mean SG: {transient_error_sg:.3f}")
print(f"largest transient error/mean central: {transient_error_central:.3f}")
print(f"hop length: {hop_nm:.2f} nm; barrier: {barrier_eV:.2f} eV")
print(f"attempt rate: {attempt_Hz:.0e} Hz; hop D: {D_hop_cm2s:.2e} cm^2/s")
print(f"hop parameter s: {hop_s:.4f}; speed excess: {100*hop_excess:.2f} %")
print(f"relative permittivity: {permittivity_rel:.0f}")
print(f"ion sheet charge: {sheet_charge*100:.4f} uC/cm^2")
print(f"space-charge field: {space_field_MVcm:.5f} MV/cm")
print(f"wall density change by space charge: {100*wall_change:.2f} %")
print(f"oxygen site density: {oxygen_sites:.2e} cm^-3")
print(f"wall site occupancy: {occupancy:.1e}")
print(f"ions under 1 um^2: {ions_per_um2:.0f}")
print(f"relative count noise: {100/np.sqrt(ions_per_um2):.1f} %")
print(f"P at {hot_temperature:.0f} K: {P_hot:.3f}; D factor: {D_hot_factor:.0f}")
print("tests ok")
```

It prints:

```
film, cell size: 40 nm, 4.0 nm (10 cells)
field: 0.10 MV/cm; voltage: 0.40 V
ion charge number: 2; temperature: 300 K
kT: 0.02585 eV; mean density: 1.0e+16 cm^-3
D: 1.0e-14 cm^2/s = 1.00 nm^2/s
Boltzmann decay length: 1.2926 nm
cell Peclet number P: 3.0945
central stays positive for cells below: 2.585 nm
drift speed: 0.7736 nm/s; transit: 51.7 s
SG weights forward, backward: 3.2414, 0.1468
central weights forward, backward: 2.5473, -0.5473
neighbour ratio SG: 22.077; central: -4.655
steady density, cm^-3: cell, Boltzmann average, SG, central
   6 4.0189e+11 4.0189e+11 2.5884e+14
   7 8.8725e+12 8.8725e+12 -1.2048e+15
   8 1.9588e+14 1.9588e+14 5.6076e+15
   9 4.3244e+15 4.3244e+15 -2.6100e+16
  10 9.5470e+16 9.5470e+16 1.2148e+17
first/last cell density, Boltzmann: 8.03e-13
largest relative SG error, 50 digits: 9e-16
  double, no row exchanges: 9e-16
  double, with row exchanges: 1e-08
last-cell share SG: 95.47 %
last-cell share central: 121.48 %
point density at wall: 3.0945e+17 cm^-3
central, 40 cells: P = 0.7736
  first/last ratio over Boltzmann: 0.191
slowest decay rate SG: 0.1298 1/s
slowest decay rate central: 0.1250 1/s
time step: 0.1 s
central first negative: 17.1 s, cell 1
SG spreading D_eff/D: 1.6941
transient at 20 s, density/mean: cell, fine, SG, central
   1 0.0117 0.0283 -0.0068
   2 0.0614 0.1130 0.0502
   5 0.6614 0.6494 0.6815
   9 1.1248 1.1069 0.2874
  10 4.7375 4.7254 5.4786
largest transient error/mean SG: 0.075
largest transient error/mean central: 0.837
hop length: 0.28 nm; barrier: 0.70 eV
attempt rate: 1e+13 Hz; hop D: 1.36e-14 cm^2/s
hop parameter s: 0.1083; speed excess: 0.20 %
relative permittivity: 50
ion sheet charge: 0.0128 uC/cm^2
space-charge field: 0.00290 MV/cm
wall density change by space charge: 1.35 %
oxygen site density: 6.33e+22 cm^-3
wall site occupancy: 4.9e-06
ions under 1 um^2: 400
relative count noise: 5.0 %
P at 400 K: 2.321; D factor: 871
tests ok
```
